# Thinner ALD Cycles at Higher Temperature Without Fewer Metal Atoms: test program

```python
"""
Result under test: thickness per cycle = metal uptake / metal number density,
h = s / n, so h can fall with temperature while s stays constant.
s: metal atoms retained per nm^2 per cycle; n: metal atoms per nm^3 of film;
h: nm per cycle. Example: amorphous alumina AlO(1.5+x/2)H(x), x = H/Al ratio.
Film data are rough typical values; equal uptake is a deliberate model choice.
A lattice growth model tests the law with a density that is not put in by hand.
"""
import random
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

MASS_AL, MASS_O, MASS_H = 26.982, 15.999, 1.008   # g/mol


def molar_mass_per_al(x):
    return MASS_AL + (1.5 + x / 2) * MASS_O + x * MASS_H


def metal_density(rho, x):
    """Al atoms per nm^3 from mass density in g/cm^3."""
    return rho * const.N_A / molar_mass_per_al(x) * 1e-21


# ---------- lattice growth: density emerges from the sticking rule ----------
def grow(dose, settle_probability, seed, columns=400):
    """Return uptake per column, surface rise per cycle, buried density."""
    rng = random.Random(seed)
    height = [0] * columns
    placed = []
    start, stop, end = 400, 2000, 2400
    marks = {}
    for cycle in range(1, end + 1):
        for _ in range(dose):
            i = int(rng.random() * columns)
            z = height[i] + 1
            if rng.random() >= settle_probability:
                z = max(z, height[i - 1], height[i + 1 - columns])
            height[i] = z
            placed.append(z)
        if cycle in (start, stop):
            marks[cycle] = sum(height) / columns
    rise = (marks[stop] - marks[start]) / (stop - start)
    low, high = round(marks[start]), round(marks[stop])
    assert min(height) > high      # the counted slice is buried and frozen
    z_all = np.array(placed)
    count = np.count_nonzero((z_all > low) & (z_all <= high))
    return dose / columns, rise, count / (columns * (high - low))


DOSE = 200
settling = (0.0, 0.5, 0.9)
runs = [grow(DOSE, p, 11 + k) for k, p in enumerate(settling)]
for uptake, rise, density in runs:
    assert abs(rise * density / uptake - 1) < 0.02   # finite surface width
assert runs[0][2] < runs[1][2] < runs[2][2]
assert runs[2][1] < 0.9 * runs[0][1]
# control: loose packing, but fewer particles, gives nearly the same steady rise
control_dose = round(DOSE * runs[2][1] / runs[0][1])
control = grow(control_dose, 0.0, 29)
assert abs(control[1] / runs[2][1] - 1) < 0.03       # sampling noise
assert abs(control[2] / runs[0][2] - 1) < 0.03

# ---------- density conversion: corundum cell against weighed density -------
cell_a, cell_c, rho_corundum = 0.476, 1.299, 3.98    # nm, nm, g/cm^3 (rough)
n_cell = 12 / (cell_a**2 * np.sqrt(3) / 2 * cell_c)  # 12 Al per hexagonal cell
n_weighed = metal_density(rho_corundum, 0.0)
assert abs(n_cell / n_weighed - 1) < 0.01

# ---------- alumina example ----------
temperature = np.array([100.0, 200.0])   # deg C
rho = np.array([2.7, 3.1])               # g/cm^3
x_h = np.array([0.30, 0.05])             # H per Al
s = 3.5                                  # Al/nm^2 per cycle, both processes
cycles = 1000
molar = molar_mass_per_al(x_h)
n = metal_density(rho, x_h)
h = s / n
mass_gain = s * 1e14 * molar / const.N_A * 1e9       # ng/cm^2 per cycle

# weigh a 1 cm^2 coupon atom by atom, then divide mass by density and area
for k in range(2):
    al = cycles * s * 1e14
    atoms = {MASS_AL: al, MASS_O: al * (1.5 + x_h[k] / 2), MASS_H: al * x_h[k]}
    grams = sum(m * c for m, c in atoms.items()) * const.atomic_mass * 1e3
    thickness_nm = grams / rho[k] * 1e7
    assert abs(thickness_nm / (cycles * h[k]) - 1) < 1e-6
    assert abs(grams * 1e9 / cycles / mass_gain[k] - 1) < 1e-6

log_total = np.log(h[1] / h[0])
log_rho = -np.log(rho[1] / rho[0])
log_comp = np.log(molar[1] / molar[0])
assert abs(log_total - log_rho - log_comp) < 1e-12
false_uptake = h[1] * n[0]
hidden_rise = n[1] / n[0] - 1
h_more_uptake = 1.10 * s / n[1]
assert h_more_uptake < h[0]              # more metal, yet a thinner film

# ---------- neglected effects ----------
h_less_uptake = 0.90 * s / n[1]


def index_from_polarizability(number_density, alpha):
    y = 4 * np.pi / 3 * number_density * alpha
    return np.sqrt((1 + 2 * y) / (1 - y))


alpha_water = 1.45e-3                    # nm^3, rough
n_water = 0.997 * const.N_A / (2 * MASS_H + MASS_O) * 1e-21
index_water = index_from_polarizability(n_water, alpha_water)
assert abs(index_water - 1.333) < 0.01   # rough known index of liquid water

index_hot = 1.65                         # rough
lorentz = (index_hot**2 - 1) / (index_hot**2 + 2)
alpha_hot = lorentz * 3 / (4 * np.pi * n[1])
alpha_cool = alpha_hot + (x_h[0] - x_h[1]) / 2 * alpha_water
index_cool = index_from_polarizability(n[0], alpha_cool)
h_cool_optical = h[0] * index_cool / index_hot


def reflectance(wavelength, index, thickness, substrate=3.9):
    r_top = (1 - index) / (1 + index)
    r_bottom = (index - substrate) / (index + substrate)
    phase = np.exp(-4j * np.pi * index * thickness / wavelength)
    return abs((r_top + r_bottom * phase) / (1 + r_top * r_bottom * phase))**2


found = minimize_scalar(reflectance, bounds=(450, 1000), method="bounded",
                        args=(index_cool, cycles * h[0]))
h_from_minimum = found.x / (4 * index_hot) / cycles
assert abs(h_from_minimum / h_cool_optical - 1) < 1e-4

expansion = 7e-6                         # 1/K, rough linear coefficient
thermal_bound = 3 * expansion * (temperature[1] - 20)
native_oxide = 1.0                       # nm
oxide_error = native_oxide / (cycles * h[1])

# ---------- output ----------
print("LATTICE MODEL (lengths in lattice sites)")
for p, (uptake, rise, density) in zip(settling, runs):
    print(f"settling probability {p:.1f}: uptake {uptake:.3f} per column/cycle,"
          f" rise {rise:.3f} sites/cycle, density {density:.3f},"
          f" rise*density {rise * density:.3f}")
print(f"control, settling 0.0: uptake {control[0]:.3f} per column/cycle,"
      f" rise {control[1]:.3f} sites/cycle, density {control[2]:.3f}")
print("CORUNDUM CHECK")
print(f"cell a {cell_a} nm, c {cell_c} nm; density {rho_corundum} g/cm^3")
print(f"Al density: cell {n_cell:.2f}, weighed {n_weighed:.2f} per nm^3")
print("ALUMINA EXAMPLE")
print(f"atomic masses Al {MASS_AL}, O {MASS_O}, H {MASS_H} g/mol")
print(f"uptake in both processes: {s} Al/nm^2 per cycle; cycles: {cycles}")
for k, name in enumerate(("cool", "hot")):
    print(f"{name}: {temperature[k]:.0f} deg C, mass density {rho[k]} g/cm^3,"
          f" H/Al {x_h[k]:.2f}")
    print(f"{name}: mass per mole Al {molar[k]:.2f} g/mol,"
          f" Al density {n[k]:.2f} per nm^3")
    print(f"{name}: thickness per cycle {h[k]:.4f} nm,"
          f" total {cycles * h[k]:.1f} nm")
    print(f"{name}: mass gain {mass_gain[k]:.2f} ng/cm^2 per cycle")
print(f"thickness change: {100 * (h[1] / h[0] - 1):.1f} %")
print(f"mass-gain change: {100 * (mass_gain[1] / mass_gain[0] - 1):.1f} %")
print(f"log thickness ratio: {log_total:.4f}")
print(f"  part from mass density: {log_rho:.4f}")
print(f"  part from composition: {log_comp:.4f}")
print(f"false hot uptake using cool density: {false_uptake:.2f} Al/nm^2")
print(f"largest uptake rise that could be hidden: {100 * hidden_rise:.1f} %")
print(f"hot thickness with 10 % more uptake: {h_more_uptake:.4f} nm/cycle")
print("NEGLECTED EFFECTS")
print(f"hot thickness with 10 % less uptake: {h_less_uptake:.4f} nm/cycle")
print(f"  thickness change then: {100 * (h_less_uptake / h[0] - 1):.1f} %")
print(f"water check: polarizability {alpha_water * 1e3:.2f} cubic angstrom,"
      f" index {index_water:.3f}")
print(f"refractive index: cool {index_cool:.3f}, hot {index_hot:.3f}")
print(f"cool film reflectance minimum: {found.x:.1f} nm")
print(f"cool thickness read with hot index: {h_cool_optical:.4f} nm/cycle")
print(f"  apparent change: {100 * (h[1] / h_cool_optical - 1):.1f} %")
print(f"linear expansion coefficient: {expansion:.1e} per K")
print(f"thermal contraction bound, hot film: {100 * thermal_bound:.2f} %")
print(f"native oxide {native_oxide:.1f} nm counted as film:"
      f" {100 * oxide_error:.2f} % of hot film")
print("all tests passed")
```

Printed output:

```
LATTICE MODEL (lengths in lattice sites)
settling probability 0.0: uptake 0.500 per column/cycle, rise 1.071 sites/cycle, density 0.467, rise*density 0.500
settling probability 0.5: uptake 0.500 per column/cycle, rise 0.918 sites/cycle, density 0.545, rise*density 0.500
settling probability 0.9: uptake 0.500 per column/cycle, rise 0.680 sites/cycle, density 0.735, rise*density 0.500
control, settling 0.0: uptake 0.318 per column/cycle, rise 0.674 sites/cycle, density 0.471
CORUNDUM CHECK
cell a 0.476 nm, c 1.299 nm; density 3.98 g/cm^3
Al density: cell 47.08, weighed 47.01 per nm^3
ALUMINA EXAMPLE
atomic masses Al 26.982, O 15.999, H 1.008 g/mol
uptake in both processes: 3.5 Al/nm^2 per cycle; cycles: 1000
cool: 100 deg C, mass density 2.7 g/cm^3, H/Al 0.30
cool: mass per mole Al 53.68 g/mol, Al density 30.29 per nm^3
cool: thickness per cycle 0.1156 nm, total 115.6 nm
cool: mass gain 31.20 ng/cm^2 per cycle
hot: 200 deg C, mass density 3.1 g/cm^3, H/Al 0.05
hot: mass per mole Al 51.43 g/mol, Al density 36.30 per nm^3
hot: thickness per cycle 0.0964 nm, total 96.4 nm
hot: mass gain 29.89 ng/cm^2 per cycle
thickness change: -16.6 %
mass-gain change: -4.2 %
log thickness ratio: -0.1810
  part from mass density: -0.1382
  part from composition: -0.0429
false hot uptake using cool density: 2.92 Al/nm^2
largest uptake rise that could be hidden: 19.8 %
hot thickness with 10 % more uptake: 0.1061 nm/cycle
NEGLECTED EFFECTS
hot thickness with 10 % less uptake: 0.0868 nm/cycle
  thickness change then: -24.9 %
water check: polarizability 1.45 cubic angstrom, index 1.327
refractive index: cool 1.568, hot 1.650
cool film reflectance minimum: 725.0 nm
cool thickness read with hot index: 0.1098 nm/cycle
  apparent change: -12.2 %
linear expansion coefficient: 7.0e-06 per K
thermal contraction bound, hot film: 0.38 %
native oxide 1.0 nm counted as film: 1.04 % of hot film
all tests passed
```
